# Uniform k-Grid Convergence for Insulators Whose Filled Bands Cross: test program

```python
# Result under test: if H(k) is analytic and periodic and a gap separates bands 1,2 from
# band 3, then P(k) = (1/2 pi i) oint (z-H)^-1 dz and E(k) = E1+E2 = Tr HP are analytic in k,
# so uniform-grid means converge exponentially even though E1 and E2 cross and have kinks.
# Model (hartree, k dimensionless): g = 1+e^{ik1}+e^{ik2}, H_AB=-t g, H_BC=-s g,
# H_CA=-s g e^{-i(k1+k2)}, diagonal (m,-m,D). Chain: k1=-k2=k, H=H0+f M, f=1+2cos k.
# error = grid mean - exact mean; in double precision, printed errors near 1e-15 Ha or below
# are affected by rounding. kb = alpha + i kappa is a branch point where two levels
# meet as zb + beta sqrt(u) at k = kb - i u; eta = imaginary shift of k; p = det(z-H).
import numpy as np, sympy as sp, mpmath as mp
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.special import j0

eV = physical_constants['Hartree energy in eV'][0]
t, s, D, m_small = 0.05, 0.10, 0.30, 0.005
centre, radius, eta = -0.175, 0.4, 0.2
pi, k0 = np.pi, 2*np.pi/3
M = -np.array([[0, t, s], [t, 0, s], [s, s, 0.0]])

def H2(k1, k2, m=0.0):
    k1, k2 = np.broadcast_arrays(np.asarray(k1, complex), np.asarray(k2, complex))
    a, b = np.exp(1j*k1), np.exp(1j*k2)
    g, gb = 1 + a + b, 1 + 1/a + 1/b
    H = np.zeros(k1.shape + (3, 3), complex)
    H[..., 0, 1], H[..., 1, 0] = -t*g, -t*gb
    H[..., 1, 2], H[..., 2, 1] = -s*g, -s*gb
    H[..., 2, 0], H[..., 0, 2] = -s*g/(a*b), -s*gb*a*b
    H[..., 0, 0], H[..., 1, 1], H[..., 2, 2] = m, -m, D
    return H
def H1(k, m=0.0): return H2(k, -np.asarray(k), m)
def bands(k, m=0.0): return np.linalg.eigvalsh(H1(k, m))
def grid(N): return 2*pi*np.arange(N)/N
def grid2(N): return np.meshgrid(grid(N), grid(N), indexing='ij')
def P_eig(k, m=0.0):
    V = np.linalg.eigh(H1(k, m))[1][..., :2]
    return V @ np.conj(np.swapaxes(V, -1, -2))
w = radius*np.exp(2j*pi*np.arange(512)/512)
def resolvents(H): return np.linalg.inv((centre + w)[:, None, None]*np.eye(3) - H)
def P_contour(H): return np.mean(w[:, None, None]*resolvents(H), axis=0)

print(f"t = {t} Ha, s = {s} Ha, Delta = {D} Ha, m = 0 or {m_small} Ha")
print(f"contour centre = {centre} Ha, radius = {radius} Ha, eta = {eta}, k0 = {k0:.6f}")

# gap and interlacing bounds
K1, K2 = grid2(48)
for m in (0.0, m_small):
    Hm = H2(K1, K2, m); ev = np.linalg.eigvalsh(Hm)
    assert np.all(ev[..., 1] <= np.sqrt(m*m + abs(Hm[..., 0, 1])**2) + 1e-12)
    assert np.all(ev[..., 2] >= D - 1e-12)
ev = np.linalg.eigvalsh(H2(K1, K2))
gap = ev[..., 2].min() - ev[..., 1].max()
dist = abs(abs(ev - centre) - radius).min()
print(f"min E1 = {ev[...,0].min():.6f} Ha, max E2 = {ev[...,1].max():.6f} Ha, min E3 = {ev[...,2].min():.6f} Ha")
print(f"gap = {gap:.6f} Ha = {gap*eV:.4f} eV, distance contour-spectrum d = {dist:.6f} Ha")

# kink of the lowest band
h = 1e-6
left = (bands(k0)[0] - bands(k0 - h)[0])/h; right = (bands(k0 + h)[0] - bands(k0)[0])/h
assert abs(bands(k0)[1] - bands(k0)[0]) < 1e-14
assert abs(right - left + 2*np.sqrt(3)*t) < 1e-5
print(f"dE1/dk at k0: left {left:.6f} Ha, right {right:.6f} Ha, -2 sqrt3 t = {-2*np.sqrt(3)*t:.6f} Ha")

# contour integral against diagonalization, and the closed form of E
dev = 0.0
for m in (0.0, m_small):
    for k in (0.0, 0.7, k0, 2.5, pi):
        P = P_contour(H1(k, m))
        dev = max(dev, abs(P - P_eig(k, m)).max(), abs(np.trace(H1(k, m) @ P) - bands(k, m)[:2].sum()))
assert dev < 1e-12
f = 1 + 2*np.cos(grid(50))
closed = (D + t*f)/2 - np.sqrt((D + t*f)**2 + 8*s*s*f*f)/2
assert abs(closed - bands(grid(50))[:, :2].sum(1)).max() < 1e-13
print(f"max deviation contour vs diagonalization (P and E) = {dev:.1e}")

# Cauchy mean-value property on a circle of complex k around the crossing
rho = 0.1
ring = k0 + rho*np.exp(2j*pi*(np.arange(32) + 0.5)/32)
Ps = np.array([P_contour(H1(k)) for k in ring])
dP = abs(Ps.mean(0) - P_eig(k0)).max()
dE = abs(np.mean([np.trace(H1(k) @ P) for k, P in zip(ring, Ps)]) - bands(k0)[:2].sum())
lowest = [min(np.linalg.eigvals(H1(k)), key=lambda x: x.real) for k in ring]
d1 = abs(np.mean(lowest) - bands(k0)[0])
assert dP < 1e-12 and dE < 1e-12 and d1 > 1e-3
print(f"mean-value defect, rho = {rho}: P {dP:.1e}, E {dE:.1e} Ha, E1 {d1:.3e} Ha")

# derivatives contain valence-conduction denominators only
Es = lambda k: bands(k)[:2].sum()
for k in (1.0, k0):
    e, V = np.linalg.eigh(H1(k)); Hp, Hpp = -2*np.sin(k)*M, -2*np.cos(k)*M
    A = V.conj().T @ Hp @ V; X = np.zeros((3, 3), complex)
    for v in (0, 1):
        X[2, v] = A[2, v]/(e[v] - e[2]); X[v, 2] = np.conj(X[2, v])
    dP_vc = V @ X @ V.conj().T
    G = resolvents(H1(k))
    assert abs(np.mean(w[:, None, None]*(G @ Hp @ G), axis=0) - dP_vc).max() < 1e-11
    assert abs((P_eig(k + 1e-4) - P_eig(k - 1e-4))/2e-4 - dP_vc).max() < 1e-6
    assert abs((Es(k + 1e-4) - Es(k - 1e-4))/2e-4 - np.trace(P_eig(k) @ Hp).real) < 1e-7
    E2f = np.trace(P_eig(k) @ Hpp).real + 2*sum(abs(A[v, 2])**2/(e[v] - e[2]) for v in (0, 1))
    E2d = (Es(k + 1e-3) - 2*Es(k) + Es(k - 1e-3))/1e-6
    assert abs(E2f - E2d) < 1e-5
    print(f"E'' at k = {k:.4f}: formula {E2f:.6f} Ha, finite difference {E2d:.6f} Ha")

# Neumann strip: norm bounds, constant rank, size of E on the shifted lines
normM = np.linalg.norm(M, 2)
b1, b2 = 2*normM*np.sinh(eta), 3*s*(np.exp(eta) - 1)
assert b1 < dist and b2 < dist
def inside_sum(H):
    z = np.linalg.eigvals(H); ins = abs(z - centre) < radius
    assert np.all(ins.sum(-1) == 2)
    return (z*ins).sum(-1)
kk = grid(400); M1 = M2 = 0.0
for sg in (1, -1):
    assert np.linalg.norm(H1(kk + sg*1j*eta) - H1(kk), 2, axis=(-2, -1)).max() <= b1 + 1e-12
    assert np.linalg.norm(H2(K1 + sg*1j*eta, K2) - H2(K1, K2), 2, axis=(-2, -1)).max() <= b2
    M1 = max(M1, abs(inside_sum(H1(kk + sg*1j*eta))).max())
    M2 = max(M2, abs(inside_sum(H2(K1 + sg*1j*eta, K2))).max())
eta_max = np.arcsinh(dist/(2*normM))
print(f"|M| = {normM:.6f} Ha, bounds at eta: chain {b1:.6f} Ha, 2D {b2:.6f} Ha")
print(f"guaranteed strip: chain {eta_max:.4f}, 2D {np.log(1+dist/(3*s)):.4f}; M_eta: chain {M1:.4f} Ha, 2D {M2:.4f} Ha")

# exact means by Gauss-Legendre on the smooth pieces
x, wt = np.polynomial.legendre.leggauss(80)
nodes = np.concatenate([k0*(x + 1)/2, k0 + (pi - k0)*(x + 1)/2])
wts = np.concatenate([wt*k0/2, wt*(pi - k0)/2])/pi
exact = wts @ bands(nodes); exactE = exact[:2].sum()
exactP = np.tensordot(wts, P_eig(nodes), 1)
print(f"exact means m=0: E1 {exact[0]:.10f} Ha, E2 {exact[1]:.10f} Ha")
print(f"exact mean E = {exactE:.10f} Ha = {exactE*eV:.6f} eV, mean P_CC = {exactP[2,2].real:.8f}")
for N in (6, 12, 24, 25, 48):
    er = bands(grid(N)).mean(0) - exact
    eP = abs(P_eig(grid(N)).mean(0) - exactP).max(); bound = 2*M1/np.expm1(eta*N)
    assert abs(er[0] + er[1]) < bound
    print(f"N={N}: err E1 {er[0]:.3e}, E2 {er[1]:.3e}, E {er[0]+er[1]:.2e}, bound {bound:.1e} Ha; P {eP:.1e}")
assert eP < 1e-10
Ck = 2*pi*t/np.sqrt(3)
for N, fac, tol in ((300, 1.0, 1e-3), (3001, -1/3, 5e-3)):  # next order: 1/N^2 and 1/N
    scaled = (bands(grid(N))[:, 0].mean() - exact[0])*N*N
    assert abs(scaled/(fac*Ck) - 1) < tol
    print(f"N={N}: N^2 err E1 = {scaled:.6f} Ha, kink formula {fac*Ck:.6f} Ha")
Nsum = 1 + max(N for N in range(2, 61) if abs(bands(grid(N))[:, :2].sum(1).mean() - exactE) > 1e-8)
print(f"N for 1e-8 Ha: E from N = {Nsum} (checked to 60); E1 for every N from about {np.sqrt(Ck/1e-8):.0f} (kink formula)")

# branch points from the discriminant, classified by continuation
z, F, ms = sp.symbols('z F m')
T, S, DD = sp.Rational(1, 20), sp.Rational(1, 10), sp.Rational(3, 10)
Hs = sp.Matrix([[ms, -T*F, -S*F], [-T*F, -ms, -S*F], [-S*F, -S*F, DD]])
p = sp.expand((z*sp.eye(3) - Hs).det())
p_f = sp.lambdify((z, F, ms), sp.diff(p, F)); p_zz = sp.lambdify((z, F, ms), sp.diff(p, z, 2))
def disc_roots(mq):
    c = sp.Poly(sp.discriminant(p.subs(ms, mq), z), F).all_coeffs()
    return np.roots([float(a) for a in c])
def follow(kb, band, m):
    path = kb.real + 1j*np.linspace(0, 0.98*kb.imag, 4001)
    cur = bands(kb.real, m)[band] + 0j
    for row in np.linalg.eigvals(H1(path, m)):
        cur = row[np.argmin(abs(row - cur))]
    return cur
def double_level(kb, m):
    e = np.linalg.eigvals(H1(kb, m))
    j = min(range(3), key=lambda i: abs(e[(i + 1) % 3] - e[(i + 2) % 3]))
    return (e.sum() - e[j])/2, e[j]
def beta_of(kb, band, m):
    zb, _ = double_level(kb, m); fb = 1 + 2*np.cos(kb)
    b = np.sqrt(2j*p_f(zb, fb, m)*(-2*np.sin(kb))/p_zz(zb, fb, m))
    step, ru = follow(kb, band, m) - zb, np.sqrt(0.02*kb.imag)
    if abs(step + b*ru) < abs(step - b*ru): b = -b
    assert abs(step - b*ru) < 0.1*abs(b*ru)
    return b
def predicted(b, kb, N):
    c = -2*b*np.exp(1j*N*kb)/(np.sqrt(pi)*N**1.5)
    return c.real, abs(c)

fb0 = -D/(t - 2j*np.sqrt(2)*s)
assert abs(disc_roots(0) - fb0).min() < 1e-8
kb0 = np.arccos((fb0 - 1)/2)
assert kb0.imag > eta_max
print(f"m=0: f_b = {fb0:.6f}, k_b = {kb0:.6f}")
for Dx in (0.1, 0.01):
    print(f"closed-form kappa at Delta = {Dx} Ha: {np.arccos((-Dx/(t-2j*np.sqrt(2)*s)-1)/2).imag:.5f}")
kbs = sorted((np.arccos((r - 1)/2) for r in disc_roots(sp.Rational(1, 200)) if r.imag < 0),
             key=lambda k: k.imag)
kinds = []
for kb in kbs:
    zb, single = double_level(kb, m_small); end = follow(kb, 2, m_small)
    kinds.append('vc' if abs(end - zb) < abs(end - single) else 'vv')
    print(f"m={m_small}: branch point k_b = {kb:.6f}, type {kinds[-1]}")
assert kinds == ['vv', 'vc', 'vv']
assert abs(kbs[0].imag/(m_small/(np.sqrt(3)*t)) - 1) < 0.05
print(f"estimate m/(sqrt3 t) = {m_small/(np.sqrt(3)*t):.6f}, splitting at k0 = {np.diff(bands(k0, m_small))[0]:.6f} Ha")

# 40-digit grid errors of E against the branch-point asymptotics
mp.mp.dps = 40
def mean_E_mp(N, m):
    a, b, d, mm = mp.mpf('0.05'), mp.mpf('0.1'), mp.mpf('0.3'), mp.mpf(str(m))
    vals = []
    for j in range(N//2 + 1):
        g = 1 + 2*mp.cos(2*mp.pi*j/N)
        e = mp.eigsy(mp.matrix([[mm, -a*g, -b*g], [-a*g, -mm, -b*g], [-b*g, -b*g, d]]), eigvals_only=True)
        e = sorted(e[i] for i in range(3)); vals.append(e[0] + e[1])
    return mp.fsum(vals[min(j, N - j)] for j in range(N))/N
for m, kb in ((0.0, kb0), (m_small, kbs[1])):
    ref = mean_E_mp(160, m); b = -beta_of(kb, 2, m)
    if m == 0.0: assert abs(float(ref) - exactE) < 1e-13
    print(f"m={m}: mean E = {float(ref):.10f} Ha, beta of E = {b:.6f} Ha")
    for N in (60, 61, 80):
        err = float(mean_E_mp(N, m) - ref); pr, env = predicted(b, kb, N)
        assert abs(err - pr) < 2.0/N*env  # correction is O(1/N) of the envelope
        print(f"  N={N}: err E {err:.4e}, formula {pr:.4e}, envelope {env:.3e} Ha")

# avoided crossing: E1 follows the near valence-valence branch point
b = beta_of(kbs[0], 0, m_small); ref = bands(grid(1200), m_small).mean(0)
print(f"m={m_small}: beta of E1 = {b:.6f} Ha")
for N in (200, 201):
    err = bands(grid(N), m_small)[:, 0].mean() - ref[0]; pr, env = predicted(b, kbs[0], N)
    assert abs(err - pr) < 10.0/N*env  # correction about 3/(8 kappa N)
    print(f"  N={N}: err E1 {err:.4e}, formula {pr:.4e}, envelope {env:.3e} Ha")
er = bands(grid(48), m_small).mean(0) - ref
assert abs(er[0] + er[1]) < 1e-12 and abs(er[0]) > 1e-7
print(f"  N=48: err E1 {er[0]:.3e} Ha, err E {er[0]+er[1]:.1e} Ha")

# two dimensions: conical crossing
for th in np.linspace(0, 2*pi, 9)[:-1] + 0.1:
    q1, q2 = 1e-5*np.cos(th), 1e-5*np.sin(th)
    e = np.linalg.eigvalsh(H2(k0 + q1, -k0 + q2))
    assert abs((e[1] - e[0])/(2*t*np.sqrt(q1*q1 - q1*q2 + q2*q2)) - 1) < 1e-3
for eps, r in ((1.0, 2.0), (0.5, 1.0)):
    val = quad(lambda q: q*q*np.exp(-eps*q)*j0(q*r), 0, 90/eps, limit=500)[0]
    assert abs(val - (2*eps**2 - r*r)/(eps**2 + r*r)**2.5) < 1e-6
n = np.arange(-470, 471.0); Q = n[:, None]**2 + n[:, None]*n[None, :] + n[None, :]**2
Ssum = (Q[(Q > 0) & (Q <= 400**2)]**-1.5).sum() + 4*pi/(np.sqrt(3)*400)  # tail as an integral
Cc = 3*t*Ssum/(4*pi)
mean2 = {N: np.linalg.eigvalsh(H2(*grid2(N))).mean((0, 1)) for N in (6, 12, 18, 24, 96, 192)}
scaled = (mean2[96][0] - mean2[192][0])*96**3*8/7
assert abs(scaled/Cc - 1) < 0.02
print(f"2D: S = {Ssum:.4f}, cone constant {Cc:.5f} Ha, from N=96,192 grids {scaled:.5f} Ha")
refE = mean2[96][:2].sum(); ref1 = (8*mean2[192][0] - mean2[96][0])/7
assert abs(mean2[192][:2].sum() - refE) < 1e-12
print(f"2D mean E = {refE:.10f} Ha = {refE*eV:.6f} eV, mean E1 = {ref1:.8f} Ha")
for N in (6, 12, 18, 24):
    xx = np.exp(-eta*N); bound = 8*M2*xx/(1 - xx)**2
    eE, e1 = mean2[N][:2].sum() - refE, mean2[N][0] - ref1
    assert abs(eE) < bound
    print(f"2D N={N}: err E1 {e1:.3e}, cone formula {Cc/N**3:.3e}, err E {eE:.2e}, bound {bound:.1e} Ha")
assert abs(eE) < 1e-9 and abs(e1) > 1e-6
print("done: every assertion held")
```

Output:

```
t = 0.05 Ha, s = 0.1 Ha, Delta = 0.3 Ha, m = 0 or 0.005 Ha
contour centre = -0.175 Ha, radius = 0.4 Ha, eta = 0.2, k0 = 2.094395
min E1 = -0.405234 Ha, max E2 = 0.150000 Ha, min E3 = 0.300000 Ha
gap = 0.150000 Ha = 4.0817 eV, distance contour-spectrum d = 0.075000 Ha
dE1/dk at k0: left 0.086603 Ha, right -0.086603 Ha, -2 sqrt3 t = -0.173205 Ha
max deviation contour vs diagonalization (P and E) = 1.1e-15
mean-value defect, rho = 0.1: P 2.2e-16, E 7.4e-17 Ha, E1 5.568e-03 Ha
E'' at k = 1.0000: formula 0.086229 Ha, finite difference 0.086229 Ha
E'' at k = 2.0944: formula -0.400000 Ha, finite difference -0.400000 Ha
|M| = 0.168614 Ha, bounds at eta: chain 0.067896 Ha, 2D 0.066421 Ha
guaranteed strip: chain 0.2206, 2D 0.2231; M_eta: chain 0.2597 Ha, 2D 0.2567 Ha
exact means m=0: E1 -0.1633752574 Ha, E2 0.0604995251 Ha
exact mean E = -0.1028757323 Ha = -2.799391 eV, mean P_CC = 0.15029134
N=6: err E1 5.366e-03, E2 -4.457e-03, E 9.09e-04, bound 2.2e-01 Ha; P 7.4e-03
N=12: err E1 1.257e-03, E2 -1.247e-03, E 9.84e-06, bound 5.2e-02 Ha; P 1.8e-04
N=24: err E1 3.145e-04, E2 -3.145e-04, E 3.75e-09, bound 4.3e-03 Ha; P 1.4e-07
N=25: err E1 -8.067e-05, E2 8.067e-05, E -1.09e-09, bound 3.5e-03 Ha; P 5.1e-08
N=48: err E1 7.870e-05, E2 -7.870e-05, E 1.61e-15, bound 3.5e-05 Ha; P 1.2e-13
N=300: N^2 err E1 = 0.181379 Ha, kink formula 0.181380 Ha
N=3001: N^2 err E1 = -0.060379 Ha, kink formula -0.060460 Ha
N for 1e-8 Ha: E from N = 22 (checked to 60); E1 for every N from about 4259 (kink formula)
m=0: f_b = -0.181818-1.028519j, k_b = 2.102980+0.566075j
closed-form kappa at Delta = 0.1 Ha: 0.19935
closed-form kappa at Delta = 0.01 Ha: 0.01983
m=0.005: branch point k_b = 2.089699+0.057050j, type vv
m=0.005: branch point k_b = 2.102907+0.565858j, type vc
m=0.005: branch point k_b = 3.069522+0.968940j, type vv
estimate m/(sqrt3 t) = 0.057735, splitting at k0 = 0.010000 Ha
m=0.0: mean E = -0.1028757323 Ha, beta of E = -0.295034+0.043547j Ha
  N=60: err E 1.2220e-18, formula 1.1995e-18, envelope 1.286e-18 Ha
  N=61: err E -5.6439e-19, formula -5.5817e-19, envelope 7.121e-19 Ha
  N=80: err E 1.2298e-25, formula 1.6846e-25, envelope 1.011e-23 Ha
m=0.005: mean E = -0.1028859725 Ha, beta of E = -0.294884+0.043307j Ha
  N=60: err E 1.2390e-18, formula 1.2162e-18, envelope 1.302e-18 Ha
  N=61: err E -5.6986e-19, formula -5.6362e-19, envelope 7.212e-19 Ha
  N=80: err E 7.1750e-26, formula 1.1898e-25, envelope 1.028e-23 Ha
m=0.005: beta of E1 = -0.029690+0.002422j Ha
  N=200: err E1 -1.3602e-10, formula -1.3166e-10, envelope 1.317e-10 Ha
  N=201: err E1 6.4968e-11, formula 6.4065e-11, envelope 1.235e-10 Ha
  N=48: err E1 7.063e-06 Ha, err E 2.0e-15 Ha
2D: S = 11.0342, cone constant 0.13171 Ha, from N=96,192 grids 0.13072 Ha
2D mean E = -0.1110350610 Ha = -3.021418 eV, mean E1 = -0.17940178 Ha
2D N=6: err E1 6.244e-04, cone formula 6.098e-04, err E 1.01e-05, bound 1.3e+00 Ha
2D N=12: err E1 7.984e-05, cone formula 7.622e-05, err E 2.72e-09, bound 2.3e-01 Ha
2D N=18: err E1 2.182e-05, cone formula 2.258e-05, err E 1.31e-12, bound 5.9e-02 Ha
2D N=24: err E1 9.026e-06, cone formula 9.528e-06, err E 1.11e-16, bound 1.7e-02 Ha
done: every assertion held
```
